**Fractional hydrogen and stretched H₂⁺ with LSDA exchange**

For a frozen hydrogen 1s orbital with occupation $f$, the deviation of the LSDA exchange-only energy from its own chord is $\Delta(f)=-Jf(1-f)+Af(1-f^{1/3})$. Here $J=5/16$ hartree is the Hartree energy of the 1s density, and $A=0.2680$ hartree is minus its LSDA exchange energy. The program asserts that this formula agrees with radial quadrature from the definitions and that $\Delta$ is negative at 25 occupations between 0.02 and 0.98. It also asserts the change of curvature, the position of the deepest point and the preference for equal sharing between distant protons. A Gaussian-basis calculation of H₂⁺ at distances $R$ of 20 and 40 bohr is asserted to agree with $2E(1/2)+1/(4R)$ within $10^{-4}$ hartree, and exact exchange is asserted to restore $-1/2$ hartree for two different splits at 20 bohr. The output shows $\Delta(1/2)=-0.0505$ hartree. The dissociation limit of H₂⁺ therefore lies 0.1010 hartree (2.747 eV) below H + H⁺ in the same approximation. Letting the atomic orbital relax changes this difference by about 0.0001 hartree.

## Verification by program

```python
"""
Result under test (hartree atomic units, exchange only, no correlation):
a hydrogen 1s orbital, frozen, spin up, with occupation f has LSDA energy
    E(f) = -f/2 + J f^2 - A f^(4/3),  J = 5/16,  A = (81/256)(6/pi^2)^(1/3)
and deviation from its own chord
    Delta(f) = E(f) - f E(1) = -J f(1-f) + A f(1 - f^(1/3)) < 0.
The error against the true line -f/2 is D(f) = J f^2 - A f^(4/3).
Stretched H2+ with weights f and 1-f on its two protons tends to
    E(f) + E(1-f) + f(1-f)/R,   R = distance between the protons.
"""
import numpy as np
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.constants import physical_constants
from pyscf import gto, dft, scf

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
J = 5 / 16
A = (81 / 256) * (6 / np.pi**2) ** (1 / 3)


def energy(f):
    return -f / 2 + J * f**2 - A * f ** (4 / 3)


def chord_deviation(f):
    return -J * f * (1 - f) + A * f * (1 - f ** (1 / 3))


def true_error(f):
    return J * f**2 - A * f ** (4 / 3)


# ---- Radial quadrature from the definitions of the energy terms ----
def orbital(r):
    return np.exp(-r) / np.sqrt(np.pi)


def radial_integral(function):
    return quad(lambda r: 4 * np.pi * r**2 * function(r), 0, 40,
                epsabs=1e-11, epsrel=1e-10, limit=200)[0]


def enclosed_charge(radius):
    return quad(lambda r: 4 * np.pi * r**2 * orbital(r)**2, 0, radius,
                epsabs=1e-12, limit=200)[0]


kinetic = radial_integral(lambda r: 0.5 * orbital(r)**2)  # |dphi/dr| = phi
attraction = quad(lambda r: -4 * np.pi * r * orbital(r)**2, 0, 40)[0]
hartree = quad(lambda r: 4 * np.pi * r * orbital(r)**2 * enclosed_charge(r),
               0, 40, epsabs=1e-10, limit=200)[0]


def exchange_by_quadrature(f):
    # Spin scaling: half the unpolarized exchange energy of the doubled density
    prefactor = -0.75 * (3 / np.pi) ** (1 / 3)
    return 0.5 * prefactor * radial_integral(
        lambda r: (2 * f * orbital(r)**2) ** (4 / 3))


def energy_by_quadrature(f):
    return (f * (kinetic + attraction) + f**2 * hartree
            + exchange_by_quadrature(f))


assert abs(kinetic + attraction + 0.5) < 1e-8
assert abs(hartree - J) < 1e-8
assert abs(exchange_by_quadrature(1.0) + A) < 1e-8
end_energy = energy_by_quadrature(1.0)


def deviation_by_quadrature(f):
    return energy_by_quadrature(f) - f * end_energy


for f in np.linspace(0.02, 0.98, 25):
    direct = deviation_by_quadrature(f)
    assert abs(direct - chord_deviation(f)) < 1e-7
    assert direct < 0
    assert abs(energy_by_quadrature(f) + f / 2 - true_error(f)) < 1e-7

# ---- Shape of the curve ----
f_inflection = (2 * A / (9 * J)) ** 1.5


def curvature_by_differences(f, step=0.005):
    return (energy_by_quadrature(f + step) - 2 * energy_by_quadrature(f)
            + energy_by_quadrature(f - step)) / step**2


assert curvature_by_differences(0.8 * f_inflection) < 0
assert curvature_by_differences(1.2 * f_inflection) > 0
f_deepest = brentq(lambda f: -J * (1 - 2 * f)
                   + A * (1 - 4 / 3 * f ** (1 / 3)), 0.2, 0.9)
search = minimize_scalar(deviation_by_quadrature, bounds=(0.05, 0.95),
                         method="bounded", options={"xatol": 1e-6})
assert abs(search.x - f_deepest) < 1e-3
f_zero_error = (A / J) ** 1.5
zero_direct = brentq(lambda f: energy_by_quadrature(f) + f / 2, 0.3, 0.99)
assert abs(zero_direct - f_zero_error) < 1e-6

# Equal sharing is the lowest split between two distant protons
splits = np.linspace(0.0, 1.0, 41)
split_energies = [energy_by_quadrature(f) + energy_by_quadrature(1 - f)
                  for f in splits]
assert int(np.argmin(split_energies)) == 20
assert np.all(np.diff(split_energies[:21]) < 0)

# ---- Gaussian-basis calculations, s functions only ----
exponents = [0.04 * 2.2**k for k in range(13)]
basis = {"H": [[0, [a, 1.0]] for a in exponents]}
atom = gto.M(atom="H 0 0 0", basis=basis, spin=1, unit="Bohr", verbose=0)
core_atom = atom.intor("int1e_kin") + atom.intor("int1e_nuc")
overlap_atom = atom.intor("int1e_ovlp")
levels, vectors = eigh(core_atom, overlap_atom)
frozen = vectors[:, 0]
assert abs(levels[0] + 0.5) < 5e-5


def lsda_solver(molecule):
    solver = dft.UKS(molecule)
    solver.xc = "slater,"
    solver.grids.level = 5
    return solver


def spin_up_matrix(coefficients, occupation=1.0):
    up = occupation * np.outer(coefficients, coefficients)
    return np.array([up, np.zeros_like(up)])


for f in (0.25, 0.5, 1.0):
    basis_energy = lsda_solver(atom).energy_tot(spin_up_matrix(frozen, f))
    assert abs(basis_energy - energy(f)) < 1e-4  # finite basis and grid


def stretched_ion(distance, f, exact_exchange=False):
    ion = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, distance)]],
                basis=basis, charge=1, spin=1, unit="Bohr", verbose=0)
    c = np.concatenate([np.sqrt(f) * frozen, np.sqrt(1 - f) * frozen])
    c = c / np.sqrt(c @ ion.intor("int1e_ovlp") @ c)
    solver = scf.UHF(ion) if exact_exchange else lsda_solver(ion)
    return float(solver.energy_tot(spin_up_matrix(c)))


distances = (8.0, 12.0, 20.0, 40.0)
ion_energy = {R: stretched_ion(R, 0.5) for R in distances}
for R in (20.0, 40.0):
    assert abs(ion_energy[R] - 2 * energy(0.5) - 1 / (4 * R)) < 1e-4
repulsion_drop = ion_energy[20.0] - ion_energy[40.0]
assert abs(repulsion_drop - 0.25 * (1 / 20 - 1 / 40)) < 1e-4
uneven = stretched_ion(20.0, 0.25)
assert abs(uneven - energy(0.25) - energy(0.75) - 0.1875 / 20) < 1e-4
localized = stretched_ion(20.0, 1.0)
assert abs(localized - energy(1.0)) < 1e-4
exact_shared = stretched_ion(20.0, 0.5, exact_exchange=True)
exact_uneven = stretched_ion(20.0, 0.25, exact_exchange=True)
assert abs(exact_shared + 0.5) < 1e-4
assert abs(exact_uneven + 0.5) < 1e-4


# ---- Effect of letting the atomic orbital relax ----
def relaxed_energy(f):
    solver = lsda_solver(atom)
    density = spin_up_matrix(frozen, f)
    for _ in range(60):
        potential = np.asarray(solver.get_veff(atom, density))[0]
        _, c = eigh(core_atom + potential, overlap_atom)
        updated = spin_up_matrix(c[:, 0], f)
        change = np.max(np.abs(updated - density))
        density = 0.3 * density + 0.7 * updated
        if change < 1e-8:
            break
    assert change < 1e-6
    return float(solver.energy_tot(density))


relaxed_half, relaxed_whole = relaxed_energy(0.5), relaxed_energy(1.0)
assert relaxed_half < energy(0.5) and relaxed_whole < energy(1.0)
frozen_gap = 2 * energy(0.5) - energy(1.0)
relaxed_gap = 2 * relaxed_half - relaxed_whole
closed_gap = -J / 2 + A * (1 - 2 ** (-1 / 3))
direct_gap = 2 * energy_by_quadrature(0.5) - end_energy
assert abs(direct_gap - closed_gap) < 1e-7
assert abs(relaxed_gap / frozen_gap - 1) < 0.05

# ---- Numbers for the text ----
print("Energies in hartree, distances in bohr, unless stated")
print(f"J, Hartree energy of 1s density      {J:.6f}")
print(f"A, minus LSDA exchange energy at f=1 {A:.6f}")
print(f"J - A = D(1)                         {J - A:.6f}")
print("f      E(f)        true line   Delta(f)    D(f)")
for f in (0.05, 0.25, 0.50, 0.75, 1.00):
    print(f"{f:.2f}  {energy(f):10.6f}  {-f / 2:10.6f}"
          f"  {chord_deviation(f):10.6f}  {true_error(f):10.6f}")
print(f"Inflection of E(f) at f              {f_inflection:.4f}")
print(f"Deepest Delta at f                   {f_deepest:.4f}")
print(f"Delta at that f                      {chord_deviation(f_deepest):.6f}")
print(f"D(f) = 0 at f                        {f_zero_error:.4f}")
print("At f = 1/2:")
print(f"  Hartree part of Delta, -J/4        {-J / 4:.6f}")
print(f"  exchange part of Delta             "
      f"{A / 2 * (1 - 2 ** (-1 / 3)):.6f}")
print(f"  Delta(1/2)                         {chord_deviation(0.5):.6f}")
print(f"  Delta(1/2) in eV                   "
      f"{chord_deviation(0.5) * HARTREE_EV:.3f}")
print("Dissociated H2+, frozen orbital:")
print(f"  limit 2E(1/2)                      {2 * energy(0.5):.6f}")
print(f"  LSDA H + H+, E(1)                  {energy(1.0):.6f}")
print(f"  limit minus E(1) = 2 Delta(1/2)    {frozen_gap:.6f}")
print(f"  the same in eV                     {frozen_gap * HARTREE_EV:.3f}")
print(f"  limit minus true -1/2 = 2D(1/2)    {2 * true_error(0.5):.6f}")
print("R     E(R) computed  2E(1/2)+1/(4R)  difference")
for R in distances:
    asymptote = 2 * energy(0.5) + 1 / (4 * R)
    print(f"{R:4.0f}  {ion_energy[R]:12.5f}  {asymptote:13.5f}"
          f"  {ion_energy[R] - asymptote:12.5f}")
print(f"R=20, electron on one proton, LSDA   {localized:.5f}")
print(f"R=20, split 1/4 and 3/4, LSDA        {uneven:.5f}")
print(f"R=20, equal split, exact exchange    {exact_shared:.5f}")
print(f"R=20, split 1/4, 3/4, exact exchange {exact_uneven:.5f}")
print("Relaxed orbital, LSDA exchange only:")
print(f"  E(1/2)                             {relaxed_half:.5f}")
print(f"  E(1)                               {relaxed_whole:.5f}")
print(f"  2E(1/2) - E(1)                     {relaxed_gap:.5f}")
print(f"  the same in eV                     {relaxed_gap * HARTREE_EV:.2f}")
print("tests ok")
```

Printed output:

```
Energies in hartree, distances in bohr, unless stated
J, Hartree energy of 1s density      0.312500
A, minus LSDA exchange energy at f=1 0.268037
J - A = D(1)                         0.044463
f      E(f)        true line   Delta(f)    D(f)
0.05   -0.029156   -0.025000   -0.006379   -0.004156
0.25   -0.147682   -0.125000   -0.033798   -0.022682
0.50   -0.278246   -0.250000   -0.050477   -0.028246
0.75   -0.381865   -0.375000   -0.040212   -0.006865
1.00   -0.455537   -0.500000    0.000000    0.044463
Inflection of E(f) at f              0.0832
Deepest Delta at f                   0.5355
Delta at that f                      -0.050755
D(f) = 0 at f                        0.7944
At f = 1/2:
  Hartree part of Delta, -J/4        -0.078125
  exchange part of Delta             0.027648
  Delta(1/2)                         -0.050477
  Delta(1/2) in eV                   -1.374
Dissociated H2+, frozen orbital:
  limit 2E(1/2)                      -0.556492
  LSDA H + H+, E(1)                  -0.455537
  limit minus E(1) = 2 Delta(1/2)    -0.100954
  the same in eV                     -2.747
  limit minus true -1/2 = 2D(1/2)    -0.056492
R     E(R) computed  2E(1/2)+1/(4R)  difference
   8      -0.52645       -0.52524      -0.00121
  12      -0.53568       -0.53566      -0.00003
  20      -0.54399       -0.54399       0.00000
  40      -0.55024       -0.55024       0.00000
R=20, electron on one proton, LSDA   -0.45554
R=20, split 1/4 and 3/4, LSDA        -0.52017
R=20, equal split, exact exchange    -0.50000
R=20, split 1/4, 3/4, exact exchange -0.50000
Relaxed orbital, LSDA exchange only:
  E(1/2)                             -0.27907
  E(1)                               -0.45708
  2E(1/2) - E(1)                     -0.10106
  the same in eV                     -2.75
tests ok
```
